Dear colleague,

For a matched pair of ideal gate-all-around silicon nanowire transistors at 300 K, a latch of two inverters can hold a bit if and only if the supply exceeds

$$V_{\min}=\frac{2kT}{q}\ln 2 ,$$

which is 35.8 mV. The smallest circuit that shows this has two nodes and four transistors. Its equilibria, their stability and the stored voltages follow in closed form. I then compare the result with the statement for a general gate-coupling factor $n$, namely $V_{DD}>2(kT/q)\ln(1+n)$.

## The wire and its current law

Write $\phi=kT/q$ for the thermal voltage, with $q>0$. Here it is 25.9 mV.

Take a long, undoped channel completely surrounded by its gate, and neglect the mobile charge in it. Far from source and drain, the potential in the cross-section obeys Laplace's equation with a constant value on the surrounding gate. Its solution is that same constant, apart from the fixed work-function offset. A change of gate voltage therefore moves the channel potential by the same amount. This is the meaning of $n=1$.

Electrons carry the current of the n-device, and holes that of the p-device. Let the drain leave the top of the barrier unchanged. The electron flux from the source is proportional to $e^{V_{GS}/\phi}$. The opposite flux from the drain is smaller by the factor $e^{-V_{DS}/\phi}$. The net current is

$$I=I_0\,e^{V_{GS}/\phi}\left(1-e^{-V_{DS}/\phi}\right).$$

The p-device obeys the same law with $V_{SG}$ and $V_{SD}$. "Matched" means that both devices have the same constant $I_0$.

The exponential law requires Boltzmann statistics. To test this, assume a gate whose Fermi level lies at midgap, so that at $V_{GS}=0$ the source Fermi level lies in the middle of the channel gap. Take the gap of the wire to be the bulk value, 1.12 eV (300 K; listed by Wing 2021). The conduction-band edge at the barrier then lies $E_g/2-qV_{GS}$ above the source Fermi level. At the largest gate voltage used below, 100 mV, this is 17.8 $kT$. If $\eta$ is this distance in units of $kT$, the Boltzmann factor exceeds the Fermi occupation at the band edge by the fraction $e^{-\eta}$, here 1.9 × 10⁻⁸. The gap enters this check, but it does not enter $V_{\min}$.

## One inverter

Measure both voltages from the middle of the supply, in units of $\phi$:

$$V_{\rm in}=\frac{V_{DD}}2+\phi s,\qquad V_{\rm out}=\frac{V_{DD}}2+\phi w,\qquad B=e^{V_{DD}/2\phi}>1 .$$

With no static load, the two currents are equal. After a common factor is cancelled,

$$e^{s}\left(1-\frac{e^{-w}}B\right)=e^{-s}\left(1-\frac{e^{w}}B\right).$$

Collecting terms gives $B\sinh s=\sinh(s-w)$, so the transfer curve is

$$w=s-\operatorname{arsinh}(B\sinh s).$$

Define the gain as $A=-dw/ds$. Differentiation gives

$$A(s)=\frac{B\cosh s}{\sqrt{1+B^2\sinh^2 s}}-1 .$$

Put $y=\sinh^2 s$. The square of the first term is $B^2(1+y)/(1+B^2y)$. It exceeds 1 and falls as $y$ grows, because $B>1$. The gain is therefore positive, and its peak lies at the midpoint $s=0$:

$$A_{\max}=B-1=e^{V_{DD}/2\phi}-1 .$$

The peak gain exceeds 1 when $B>2$, which is the condition $V_{DD}>2\phi\ln2$. It remains to show that this condition on a slope is also the condition for storing a bit.

## Two inverters in a loop

Connect the output of each inverter to the input of the other. Let the node voltages be $V_{DD}/2+\phi x_1$ and $V_{DD}/2+\phi x_2$. Give each node the same constant capacitance $C$ to fixed potentials, with no capacitance between the nodes. Charge conservation reads $C\,dV/dt=I_p-I_n$ at each node. In the time variable $\tau=I_0t/(C\phi)$ this becomes

$$\frac{dx_1}{d\tau}=2\left[\sinh(x_2-x_1)-B\sinh x_2\right],$$

$$\frac{dx_2}{d\tau}=2\left[\sinh(x_1-x_2)-B\sinh x_1\right].$$

Add the two equations:

$$\frac{d(x_1+x_2)}{d\tau}=-2B\left(\sinh x_1+\sinh x_2\right).$$

At an equilibrium the right-hand side vanishes. Since $\sinh$ is odd and strictly increasing, $x_2=-x_1$. Every equilibrium thus has its two node voltages placed symmetrically about $V_{DD}/2$.

A motion that starts on the line $x_1=-x_2=s$ stays on it, and there

$$\frac{ds}{d\tau}=2\sinh s\,\left(B-2\cosh s\right).$$

The equilibria can now be read off. One is $s=0$. The others satisfy

$$\cosh s_*=\frac B2=\tfrac12e^{V_{DD}/2\phi}.$$

Because $\cosh s_*>1$ for nonzero $s_*$, this pair exists if and only if $B>2$. The supply condition for two stored states is therefore

$$V_{DD}>2\phi\ln 2 .$$

The threshold in the gain and the threshold in the number of equilibria coincide.

## Which states hold

Linearise the two node equations about the midpoint. The common displacement $(1,1)$ has rate $-2B$, and the difference $(1,-1)$ has rate $2(B-2)$, both per unit of $\tau$. Below threshold both rates are negative, so the latch returns to the midpoint after a small disturbance. Above threshold a small difference grows.

At the stored pair, put $c=\cosh 2s_*$ and use $B=2\cosh s_*$. The matrix of the linearised equations is

$$\begin{pmatrix}-2c&-2\\-2&-2c\end{pmatrix},$$

with eigenvalues $-2(c+1)$ and $-2(c-1)$. Both are negative because $c>1$, so both stored states are stable. At $V_{DD}=V_{\min}$ the pair merges with the midpoint, and the second rate goes to zero.

To turn the rates into times, assume $I_0=$ 1 pA and $C=$ 0.1 fF for the model. A small difference then grows by a factor $e$ in 2.05 µs at 50 mV, and in 7.71 µs at 40 mV. Since the growth time is $C\phi/[2I_0(B-2)]$, it diverges as the supply approaches $V_{\min}$ from above. A measurement near the threshold must wait correspondingly longer for the latch to decide.

## Numbers for the bench

The stored node voltages are

$$V_{\rm high,low}=\frac{V_{DD}}2\pm\phi\operatorname{arcosh}\left(\tfrac12e^{V_{DD}/2\phi}\right).$$

At 300 K they take these values:

| $V_{DD}$ (mV) | Peak gain | Low node (mV) | High node (mV) |
|---:|---:|---:|---:|
| 30 | 0.786 | 15.0 | 15.0 |
| 40 | 1.17 | 9.49 | 30.5 |
| 50 | 1.63 | 4.98 | 45.0 |
| 100 | 5.92 | 0.558 | 99.4 |

In the first row the supply is below threshold, and both nodes settle at the midpoint. In the other rows, exchanging the two nodes gives the second stored state.

The separation $\Delta V=V_{\rm high}-V_{\rm low}$ offers a direct test of the model. From $B=2\cosh s_*$ and $\Delta V=2\phi s_*$,

$$V_{DD}=V_{\min}+2\phi\ln\cosh\frac{\Delta V}{2\phi}.$$

Plot $2\phi\ln\cosh(\Delta V/2\phi)$ against $V_{DD}$ for supplies above threshold. The model predicts a straight line of slope 1 that meets the horizontal axis at $V_{\min}$. For small $\Delta V$ the logarithm is $(\Delta V/2\phi)^2/2$ to leading order, so the separation opens as

$$\Delta V\simeq2\sqrt{\phi\,(V_{DD}-V_{\min})}.$$

The supply current gives a second test. In a stored state, the n-device with the high input carries

$$\frac I{I_0}=B e^{s_*}\left(1-\frac{e^{s_*}}B\right)=e^{s_*}\left(B-e^{s_*}\right)=1,$$

where the last step uses $B=e^{s_*}+e^{-s_*}$. The n-device of the other inverter gives the same value, as follows on replacing $s_*$ by $-s_*$. Each inverter therefore draws $I_0$ at every supply above threshold, and the latch dissipates $2I_0V_{DD}$. At the unstable midpoint each inverter would draw $I_0(B-1)$, which is larger than $I_0$ when $B>2$.

## The same threshold in a chain

Suppose you test a chain of identical inverters instead of a latch. Let each stage settle, and let the gates draw no static current. If the input of one stage lies a distance $s>0$ from the midpoint, its output lies on the other side at the distance

$$g(s)=\operatorname{arsinh}(B\sinh s)-s .$$

This is the negative of the transfer curve. Its slope is the gain, so $g$ is increasing and, for $s>0$, strictly concave.

For $B\le2$ the slope is below 1 at every $s>0$. Hence $g(s)<s$, and the distance shrinks from stage to stage. Its limit must satisfy $g(s)=s$, which leaves $s=0$. At 30 mV, start with the input at a supply rail, 15.0 mV from the midpoint. The next two outputs lie 9.49 mV and 6.76 mV from it.

For $B>2$ a small distance grows towards $s_*$. At 50 mV, start 5 mV from the midpoint. The next two outputs lie 7.71 mV and 11.2 mV from it. The chain restores its levels under the same condition as the latch stores them.

## Comparison with general $n$

Now let the gate move the barrier by the fraction $1/n$ of its voltage, with $n\ge1$. Keep the drain factor, the matching and the other premises. The current law becomes

$$I=I_0\,e^{V_{GS}/n\phi}\left(1-e^{-V_{DS}/\phi}\right).$$

The algebra for one inverter goes through with $s$ replaced by $s/n$ in the gate factors:

$$w=\frac sn-\operatorname{arsinh}\left(B\sinh\frac sn\right),\qquad A_{\max}=\frac{e^{V_{DD}/2\phi}-1}{n}.$$

The peak remains at the midpoint, by the same argument as before. Requiring $A_{\max}>1$ gives

$$V_{DD}>2\phi\ln(1+n).$$

This is again the condition for two stored states. Let $g=-w$ denote the negative of the transfer curve, which is odd and increasing. An equilibrium of the loop satisfies $g(g(s))=s$. If $g(s)>s$, then $g(g(s))>g(s)>s$, a contradiction, and the opposite inequality fails in the same way. Hence $g(s)=s$. With $r=s/n$ this reads

$$\sinh[(n+1)r]=B\sinh r .$$

For $r>0$, the ratio $\sinh[(n+1)r]/\sinh r$ has the logarithmic derivative $(n+1)\coth[(n+1)r]-\coth r$. This is positive because $z\coth z$ increases for $z>0$. The ratio therefore rises from $n+1$ at $r\to0$ without bound. A nonzero pair of solutions exists if and only if $B>n+1$.

The pair is stable. Since $g$ is strictly concave for $s>0$ and $g(0)=0$, its slope at the nonzero solution is below 1. The gain is even in $s$, so both inverters have this same gain. The output conductances are positive, and a loop gain below 1 makes the determinant of the linearised node equations positive while their trace is negative. At the midpoint the loop gain exceeds 1, the determinant is negative, and a small difference grows.

Three choices of $n$ at 300 K give:

| $n$ | Condition on $B$ | Minimum supply (mV) |
|---:|:---:|---:|
| 1 | $B>2$ | 35.8 |
| 3/2 | $B>5/2$ | 47.4 |
| 2 | $B>3$ | 56.8 |

At a supply of 50 mV the first two cases store a bit and the third does not. The separation of the nodes is 40.0 mV for $n=1$ and 18.8 mV for $n=3/2$.

For $n=1$ the ratio of hyperbolic sines is $2\cosh r$, which returns the two-node solution above. The nanowire latch is thus the case $n=1$ of the general statement, and within $n\ge1$ it has the lowest threshold, because $\ln(1+n)$ increases with $n$.